# Pruisken theta term and two-parameter flow of the quantum Hall effect

## 1. Premises and conventions

Conductivities are in units of $e^2/h$. The field points so that $\sigma_{xy}>0$. Repeated indices are summed, $\varepsilon_{xy}=1$, $z=x+iy$, $\partial=\frac12(\partial_x-i\partial_y)$ and $\bar\partial=\frac12(\partial_x+i\partial_y)$.

**P1. Sigma model.** Non-interacting electrons in two dimensions, in a smooth random potential and a magnetic field, at zero temperature, are described at long distance by a Hermitian $2n\times2n$ matrix field $Q$. It obeys $Q^2=1$ and $\mathrm{tr}\,Q=0$, and the replica limit $n\to0$ is taken at the end. The weight is $e^{-S}$ with

$$S=\frac{\sigma_{xx}}8\int d^2r\,\mathrm{tr}\,\partial_\mu Q\,\partial_\mu Q-\frac{\sigma_{xy}}8\int d^2r\,\varepsilon_{\mu\nu}\mathrm{tr}\,Q\,\partial_\mu Q\,\partial_\nu Q .\tag{1}$$

The couplings at length $L$ are the mean conductivities at that length.

**P2. Perturbation theory.** In the normalisation of (1), the two-loop result for the target $U(2n)/U(n)\times U(n)$ is

$$\frac{d\sigma_{xx}}{d\ln L}=-\frac n\pi-\frac{n^2+1}{2\pi^2\sigma_{xx}} .\tag{2}$$

**P3. Instantons.** They are dilute and independent. The leading power of $\sigma_{xx}$ is kept. Gaussian fluctuations about one instanton give a factor $K_n$, with a finite limit $K_0>0$.

**P4. Strong coupling.** The weak-coupling equations are used for $2\pi\sigma_{xx}>3$. A trajectory that falls to $2\pi\sigma_{xx}=3$ is taken to continue to $\sigma_{xx}=0$, with dynamically localised states at the Fermi energy. The full flow is taken to be smooth for $\sigma_{xx}>0$.

## 2. The second term is topological

Define

$$q=\frac1{16\pi i}\int d^2r\,\varepsilon_{\mu\nu}\mathrm{tr}\,Q\partial_\mu Q\partial_\nu Q=\frac1{8\pi i}\int d^2r\,\mathrm{tr}\,Q\,\partial_xQ\,\partial_yQ .\tag{3}$$

The two forms agree because $Q^2=1$ makes $\partial_\mu Q$ anticommute with $Q$.

Vary $Q$. The variation $\delta Q$ also anticommutes with $Q$. A trace of three factors that each anticommute with $Q$ vanishes: insert $Q^2=1$, carry one $Q$ through the three factors, and the trace equals minus itself. Hence $\mathrm{tr}\,\delta Q\,\partial_xQ\,\partial_yQ=0$. The other two terms are

$$\mathrm{tr}\,Q\,\partial_x\delta Q\,\partial_yQ+\mathrm{tr}\,Q\,\partial_xQ\,\partial_y\delta Q=\partial_x\mathrm{tr}(Q\,\delta Q\,\partial_yQ)+\partial_y\mathrm{tr}(Q\,\partial_xQ\,\delta Q),$$

since the remainder consists of vanishing triple traces and of $-\mathrm{tr}\{Q,\delta Q\}\partial_x\partial_yQ=0$. So $\delta q$ is a boundary term, and $q$ doesn't change under smooth deformations with fixed boundary values.

For $Q$ constant at infinity the plane closes to a sphere. The theorem $\pi_2[U(2n)/U(n)\times U(n)]=\mathbb Z$ then labels the sectors by integers. Section 3 finds $|q|=1$ for the generator, so $q$ is an integer. The second term of (1) contributes

$$e^{2\pi i\sigma_{xy}q}=e^{i\theta q},\qquad \boxed{\theta=2\pi\sigma_{xy}} .\tag{4}$$

Perturbation theory stays in the sector $q=0$, so (2) contains no $\sigma_{xy}$.

## 3. Instanton action

The matrix $\partial_xQ\pm iQ\partial_yQ$ is Hermitian, so the trace of its square is non-negative:

$$0\le\mathrm{tr}(\partial_xQ\pm iQ\partial_yQ)^2=\mathrm{tr}\,\partial_\mu Q\partial_\mu Q\mp2i\,\mathrm{tr}\,Q\partial_xQ\partial_yQ .$$

Integration with (3) gives $\int\mathrm{tr}\,\partial_\mu Q\partial_\mu Q\ge16\pi|q|$. The first term of (1) is therefore at least $2\pi\sigma_{xx}|q|$.

The bound is reached. In a $2\times2$ block, with one index from each half of the matrix, take

$$Q=\begin{pmatrix}n_3&v\\ \bar v&-n_3\end{pmatrix},\quad v=\frac{2w}{1+|w|^2},\quad n_3=\frac{1-|w|^2}{1+|w|^2},\quad w=\frac{\lambda e^{i\varphi}}{z-z_0}.\tag{5}$$

The rest of $Q$ equals $\Lambda=\mathrm{diag}(1,-1)$, written in $n\times n$ blocks. With $\rho=|z-z_0|$, differentiation gives

$$\mathrm{tr}\,\partial_\mu Q\partial_\mu Q=\frac{16\lambda^2}{(\rho^2+\lambda^2)^2},\qquad \mathrm{tr}\,Q\partial_xQ\partial_yQ=-\frac{8i\lambda^2}{(\rho^2+\lambda^2)^2}.$$

Since $\int d^2r\,\lambda^2/(\rho^2+\lambda^2)^2=\pi$, this field has $q=-1$ and weight

$$e^{-2\pi(\sigma_{xx}+i\sigma_{xy})} .\tag{6}$$

The field with $z$ replaced by $\bar z$ has $q=+1$ and the complex conjugate weight.

## 4. Action of a slow background

Integrating out instantons of size near $L$ changes the action of a slower field $Q_0$. Rotate so that $Q_0=\Lambda$ at the point considered. Nearby,

$$Q_0=\begin{pmatrix}\sqrt{1-VV^\dagger}&V\\V^\dagger&-\sqrt{1-V^\dagger V}\end{pmatrix}$$

with a small $n\times n$ matrix $V$. To second order $\mathrm{tr}\,\partial_\mu Q_0\partial_\mu Q_0=2\,\mathrm{tr}\,\partial_\mu V\partial_\mu V^\dagger$ and $\varepsilon_{\mu\nu}\mathrm{tr}\,Q_0\partial_\mu Q_0\partial_\nu Q_0=2\varepsilon_{\mu\nu}\mathrm{tr}\,\partial_\mu V\partial_\nu V^\dagger$.

Put $A=\partial V$ and $B=\bar\partial V$, so that $\partial_xV=A+B$ and $\partial_yV=i(A-B)$. The action density becomes

$$s=\tfrac12(\sigma_{xx}+i\sigma_{xy})\,\mathrm{tr}AA^\dagger+\tfrac12(\sigma_{xx}-i\sigma_{xy})\,\mathrm{tr}BB^\dagger .\tag{7}$$

The two conductivities can thus be read from the coefficient of $\mathrm{tr}BB^\dagger$ alone.

## 5. Coupling of an instanton to the background

Far from its centre, (5) has the off-diagonal block $2\lambda e^{i\varphi}ab^\dagger/(z-z_0)$. Here $a$ and $b$ are unit vectors in $\mathbb C^n$ that fix the orientation of the block.

Set $z_0=0$ and draw a circle of radius $R\gg\lambda$ on which the background is still small and linear, $V_0=Az+B\bar z$. At $V_0=0$ the outer field must be harmonic and vanish on the circle. As $R/\lambda\to\infty$ it is

$$V_{\rm t}=2\lambda e^{i\varphi}ab^\dagger\left(\frac1z-\frac{\bar z}{R^2}\right).$$

The instanton is stationary, so a change of boundary values changes its action by a boundary integral:

$$\delta S=\frac{\sigma_{xx}}4\oint d\ell\;\mathrm{tr}\left(\partial_rV_{\rm t}\,V_0^\dagger+\mathrm{h.c.}\right).$$

On the circle, $\partial_rV_{\rm t}=-4\lambda e^{i\varphi}e^{-i\vartheta}ab^\dagger/R^2$, where $\vartheta$ is the polar angle. The part with $A$ contains $e^{-2i\vartheta}$ and integrates to zero. The part with $B$ leaves

$$\delta S=-J,\qquad J=4\pi\sigma_{xx}\lambda\,\mathrm{Re}\left(e^{-i\varphi}a^\dagger Bb\right).\tag{8}$$

The theta term adds nothing to $J$. At fixed boundary values, inserting the instanton changes $q$ by the integer $-1$, which is already counted in (6).

Now average $e^J$ over orientations.

- **Phase.** The linear term vanishes, and $\frac12\langle J^2\rangle_\varphi=4\pi^2\sigma_{xx}^2\lambda^2|a^\dagger Bb|^2$.
- **Unit vectors.** Unitary invariance gives $\langle a_ia_j^*\rangle=\delta_{ij}/n$, and the same for $b$. Hence $\langle|a^\dagger Bb|^2\rangle=\mathrm{tr}BB^\dagger/n^2$.

The second-order change of the stationary action is proportional to $\sigma_{xx}\lambda^2$. It has one power of $\sigma_{xx}$ less than $J^2$ and is dropped under P3.

## 6. Measure and replica limit

One instanton has $4n$ real zero modes: two for position, one for $\lambda$, one for $\varphi$, and $4n-4$ for $a$ and $b$ modulo phases. Each brings a factor $\sqrt{\sigma_{xx}}$, together $\sigma_{xx}^{2n}\to1$.

Translation and scale invariance of the classical action fix the measure $d^2r_0\,d\lambda/\lambda^3$, with couplings taken at scale $\lambda$. The vectors $a$ and $b$, modulo phases, each range over $\mathbb{CP}^{n-1}$ with volume

$$\Omega_n=\frac{\pi^{n-1}}{\Gamma(n)}=n\,\frac{\pi^{n-1}}{\Gamma(n+1)}\;\longrightarrow\;\frac n\pi\qquad(n\to0).$$

The range $2\pi$ of $\varphi$ is absorbed in $K_n$. The factor $n^2$ from the two volumes cancels the $1/n^2$ of the orientation average. The background-independent part has no such $1/n^2$ and vanishes as $n\to0$.

The dilute sum exponentiates, so each instanton contribution is subtracted from the effective action. For sizes in a shell $d\ln L$, the change of the density (7) is

$$\tfrac12\,d(\sigma_{xx}-i\sigma_{xy})\,\mathrm{tr}BB^\dagger=-K_0\,\frac{n^2}{\pi^2}\;4\pi^2\sigma_{xx}^2\,\frac{\mathrm{tr}BB^\dagger}{n^2}\;e^{-2\pi(\sigma_{xx}+i\sigma_{xy})}\,d\ln L .$$

With $D=8K_0>0$,

$$\frac{d(\sigma_{xx}-i\sigma_{xy})}{d\ln L}\bigg|_{\rm inst}=-D\,\sigma_{xx}^2\,e^{-2\pi\sigma_{xx}}\,e^{-2\pi i\sigma_{xy}} .\tag{9}$$

The sector $q=+1$ couples to $A$ instead and gives the complex conjugate of (9), hence the same two real equations.

## 7. Two-parameter flow

Take real and imaginary parts of (9) and add (2) at $n=0$:

$$\boxed{\begin{aligned}\frac{d\sigma_{xx}}{d\ln L}&=-\frac1{2\pi^2\sigma_{xx}}-D\sigma_{xx}^2e^{-2\pi\sigma_{xx}}\cos2\pi\sigma_{xy}\\ \frac{d\sigma_{xy}}{d\ln L}&=-D\sigma_{xx}^2e^{-2\pi\sigma_{xx}}\sin2\pi\sigma_{xy}\end{aligned}}\tag{10}$$

**Half-integer lines.** Here $\sin2\pi\sigma_{xy}=0$ and $\cos2\pi\sigma_{xy}=-1$. The line is invariant, and a fixed point on it satisfies

$$\sigma_*^3e^{-2\pi\sigma_*}=\frac1{2\pi^2D} .\tag{11}$$

The left side, as a function of $\sigma_*$, has its maximum at $2\pi\sigma_*=3$ and decreases beyond it. One root with $2\pi\sigma_*>3$ therefore exists if

$$D>\frac1{2\pi^2}\left(\frac{2\pi e}3\right)^3,$$

where $e$ is the base of natural logarithms. The right side equals 9.35. Assume this condition. On the line, within $2\pi\sigma_{xx}>3$, $\sigma_{xx}$ rises below $\sigma_*$ and falls above it, so the flow ends at $\sigma_*$.

**All other starting points.** Let $k$ be the nearest integer and $u=\sigma_{xy}-k$, with $|u|<\frac12$.

1. By (10), $du/d\ln L$ has the sign opposite to $u$, so $|u|$ decreases unless $u=0$.
2. For $\sigma_{xx}>\sigma_*$ the first equation is negative whatever the cosine, so $\sigma_{xx}$ stays bounded.
3. If $\sigma_{xx}$ stayed above $3/2\pi$, the factor $D\sigma_{xx}^2e^{-2\pi\sigma_{xx}}$ would have a positive lower bound and $u$ would tend to zero. The cosine would become positive, and $\sigma_{xx}$ would fall at a rate bounded away from zero. This is a contradiction.

So $\sigma_{xx}$ reaches $3/2\pi$ at a finite length. By P4 it continues to zero with localised states at the Fermi energy. For non-interacting electrons at zero temperature in a homogeneous random potential, the quantisation theorem for a mobility gap then makes $\sigma_{xy}$ an integer.

**Which integer.** At fixed boundary values the charges in the path integral differ by integers. A shift $\sigma_{xy}\to\sigma_{xy}+1$ multiplies all their weights by a common phase, so the full flow has period 1 in $\sigma_{xy}$. Reflection of the plane reverses $\sigma_{xy}$, so $\beta_{xy}=d\sigma_{xy}/d\ln L$ is odd. Together,

$$\beta_{xy}(\tfrac12)=-\beta_{xy}(-\tfrac12)=-\beta_{xy}(\tfrac12)=0 .$$

Half-integer lines are invariant under the full flow, and a smooth flow can't cross them. The trajectory ends at $(\sigma_{xx},\sigma_{xy})=(0,k)$.

## 8. Linearised flow at the transition

At $(\sigma_*,k+\frac12)$ both mixed derivatives of (10) contain $\sin2\pi\sigma_{xy}$ and vanish. Let $\delta=\sigma_{xy}-k-\frac12$. With (11),

$$\frac{d\delta}{d\ln L}=2\pi D\sigma_*^2e^{-2\pi\sigma_*}\,\delta=\frac{\delta}{\pi\sigma_*}\quad\Rightarrow\quad\delta\propto L^{1/\nu},\qquad\boxed{\nu=\pi\sigma_*}.\tag{12}$$

A deviation of $\sigma_{xx}$ scales as $L^{y}$ with

$$y=\frac1{2\pi^2\sigma_*^2}+D\sigma_*^2e^{-2\pi\sigma_*}\left(\frac2{\sigma_*}-2\pi\right)=\frac{3-2\pi\sigma_*}{2\pi^2\sigma_*^2}<0 .$$

The transition is thus reached by tuning one parameter, $\delta$.

## 9. Illustration: a model InGaAs/InP plateau transition

Take a model two-dimensional electron gas in an InGaAs well between InP barriers, with spin-resolved Landau levels and sheet density $n_s=$ 3 × 10¹¹ cm$^{-2}$. Consider the transition between $\sigma_{xy}=1$ and $\sigma_{xy}=2$ in a square of side $L=$ 2000 nm, at zero temperature.

Assumed model parameters and starting values:

- The instanton coefficient is $D=$ 18.5, which satisfies the condition for a fixed point.
- The flow starts at $L_0=$ 100 nm.
- At $L_0$, $\sigma_{xx}=\sigma_*$ and $\sigma_{xy}=hn_s/(eB)$, where $e$ is now the elementary charge.

**Fixed point.** Equation (11) gives $\sigma_*=$ 0.876. Then $\nu=$ 2.75 and $y=$ −0.165.

**Centre.** The condition $\sigma_{xy}=\frac32$ gives $B_*=2hn_s/(3e)=$ 8.27 T.

**Window.** Define the transition window by $|\delta|<\delta_c$ at length $L$, with $\delta_c=$ 0.05. By (12) its edges start from

$$\delta_0=\delta_c\left(\frac{L_0}L\right)^{1/\nu},$$

which is 0.0168. The corresponding fields are

$$B_\pm=\frac{hn_s}{e\left(\frac32\mp\delta_0\right)} .$$

They are $B_-=$ 8.18 T and $B_+=$ 8.37 T.

**Result.** The linearised flow gives a window of width $B_+-B_-=$ 0.186 T. The same criterion applied at $L_0$ gives 0.552 T. The model transition narrows as the square grows, with the width set by $\delta_0\propto L^{-1/\nu}$.